# Rounding floor of the Scharfetter-Gummel electron flux in double precision: verification in Python

```python
"""Rounding floor of the Scharfetter-Gummel electron flux in double precision.

Result under test: J = (q D/h) [B(Delta) n1 - B(-Delta) n0], evaluated from
stored densities near n, has an absolute error of order eps*q*D*n/h, which is
several pA/cm2 for n = 1e16 cm^-3, D = 20 cm2/s, h = 10 nm. Rounding of a large
stored potential can raise this floor.
Symbols: B(x) = x/(exp(x)-1); Delta = potential difference/(kT/q);
eps = 2^-52; n0, n1 = densities at the two ends of an edge of length h.
Lengths are in cm, densities in cm^-3, current densities in A/cm2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12345)
mp.mp.dps = 50
q = const.e
temperature = 300.0
vt = const.k * temperature / q
density = 1.0e16
diffusivity = 20.0
spacing = 10.0e-7
eps = np.finfo(float).eps
prefactor = q * diffusivity / spacing
flux_scale = prefactor * density
samples = 200000


def bernoulli(x):
    x = np.asarray(x, dtype=float)
    safe = np.where(x == 0.0, 1.0, x)
    return np.where(x == 0.0, 1.0, safe / np.expm1(safe))


def sg_flux(n0, n1, delta):
    return prefactor * (bernoulli(delta) * n1 - bernoulli(-delta) * n0)


def rms(values):
    return float(np.sqrt(np.mean(np.square(values))))


# The edge formula against direct integration of the drift-diffusion equation.
for delta, scaled_flux in ((1.7, 0.3), (-2.5, -0.8), (0.01, 0.05)):
    solution = solve_ivp(lambda s, y: scaled_flux + delta * y, (0.0, 1.0),
                         [1.0], method="DOP853", rtol=1e-11, atol=1e-13)
    recovered = sg_flux(density, density * solution.y[0, -1], delta) / flux_scale
    assert abs(recovered - scaled_flux) < 1e-8

# Storage error alone: the true density is density + offset, known exactly.
density_step = float(np.spacing(density))
flux_step = prefactor * density_step
offsets = rng.uniform(-1e12, 1e12, (2, samples))
stored = density + offsets
storage_error = (stored - density) - offsets
diffusion_error = prefactor * (storage_error[1] - storage_error[0])
storage_rms = rms(diffusion_error)
storage_rms_formula = flux_step / np.sqrt(6.0)
assert abs(storage_rms / storage_rms_formula - 1.0) < 0.02
assert np.max(np.abs(diffusion_error)) <= flux_step * (1 + 1e-12)
assert flux_step <= eps * flux_scale

# At Delta = 0 a true flux of 1 pA/cm2 is returned as zero or one whole step.
small_flux = 1.0e-12
small_difference = small_flux / prefactor
left = rng.uniform(-1e12, 1e12, samples)
stored_difference = (density + (left + small_difference)) - (density + left)
assert set(np.unique(stored_difference)) == {0.0, density_step}
fraction_nonzero = float(np.mean(stored_difference > 0.0))
mean_returned = prefactor * float(np.mean(stored_difference))
assert abs(mean_returned / small_flux - 1.0) < 0.03

# Complete flux with drift at equilibrium, where the true flux is zero.
pairs = 4000
n_left = density * rng.uniform(0.95, 1.05, pairs)
deltas = rng.uniform(-0.1, 0.1, pairs)
n_right = np.array([float(mp.mpf(float(a)) * mp.exp(mp.mpf(float(d))))
                    for a, d in zip(n_left, deltas)])
full_error = sg_flux(n_left, n_right, deltas)
full_rms = rms(full_error)
full_max = float(np.max(np.abs(full_error)))
largest_term = prefactor * float(np.max(bernoulli(-deltas) * n_left))
full_bound = 9.0 * (eps / 2.0) * largest_term
assert full_max <= full_bound
assert 0.2 * eps * flux_scale < full_rms < 2.0 * eps * flux_scale

# Bernoulli function coded with exp(x)-1 at small positive x.
small_delta = rng.uniform(0.5e-6, 1.5e-6, samples)
right = density * np.exp(small_delta)
careless = prefactor * (small_delta / (np.exp(small_delta) - 1.0) * right
                        + small_delta / (np.exp(-small_delta) - 1.0) * density)
careless_factor = rms(careless * small_delta) / (eps * flux_scale)
assert abs(careless_factor / np.sqrt(5.0 / 48.0) - 1.0) < 0.05
careless_rms = careless_factor * eps * flux_scale / 1.0e-6

# Rounding of potentials stored near the blocking voltage.
bias = 1000.0
potential_step = float(np.spacing(bias))
shifts = rng.uniform(-1e-3, 1e-3, (2, samples))
stored_potential = bias + shifts
true_delta = (shifts[1] - shifts[0]) / vt
stored_delta = (stored_potential[1] - stored_potential[0]) / vt
potential_error = sg_flux(density, density * np.exp(true_delta), stored_delta)
potential_rms = rms(potential_error)
potential_formula = flux_scale * potential_step / (vt * np.sqrt(6.0))
assert abs(potential_rms / potential_formula - 1.0) < 0.02

# Quasi-Fermi form against the density form at 50 digits.
test_delta, fermi_drop = 0.1, 1.0e-20
x, drop = mp.mpf(test_delta), mp.mpf(fermi_drop)
n_exact = mp.mpf(density) * mp.exp(x - drop)
reference = mp.mpf(prefactor) * (x / (mp.exp(x) - 1) * n_exact
                                 + x / (mp.exp(-x) - 1) * mp.mpf(density))
fermi_flux = float(prefactor * bernoulli(-test_delta) * density
                   * np.expm1(-fermi_drop))
assert abs(fermi_flux / float(reference) - 1.0) < 1e-12
assert float(n_exact) == float(mp.mpf(density) * mp.exp(x))

# Rough 4H-SiC parameters, used only to size effects outside the estimate.
nc, nv, gap, permittivity = 1.7e19, 2.5e19, 3.26, 9.7
donor_depth, lifetime, tunnel_mass = 0.08, 1.0e-6, 0.3
anisotropy, mobility_power, hot_temperature = 1.2, -2.4, 450.0
breakdown_field = 2.5e6
eps_cm = permittivity * const.epsilon_0 / 100.0
width = np.sqrt(2.0 * eps_cm * bias / (q * density))
peak_field = q * density * width / eps_cm
voltage_check = quad(lambda s: peak_field * (1.0 - s) * width, 0.0, 1.0)[0]
assert abs(voltage_check / bias - 1.0) < 1e-10
assert peak_field < breakdown_field

reduced = density / nc
upper = quad(lambda t: t * t / (reduced + np.exp(t * t)), 0, 8, epsabs=1e-12)[0]
lower = quad(lambda t: 1.0 / (reduced + np.exp(t * t)), 0, 8, epsabs=1e-12)[0]
degeneracy_change = 2.0 * upper / lower - 1.0
assert abs(degeneracy_change - reduced / np.sqrt(8.0)) < 1e-6
neutral_donors = 1.0 / (1.0 + 0.5 * np.exp(-donor_depth / vt) / reduced)
hot_factor = (hot_temperature / temperature) ** (1.0 + mobility_power)

n_intrinsic = np.sqrt(nc * nv) * np.exp(-gap / (2.0 * vt))
generation = n_intrinsic**2 / (lifetime * (n_intrinsic + n_intrinsic))
generation_current = q * generation * width
field_si = peak_field * 100.0
tunnel_length = gap / field_si
tunnel_exponent = 2.0 * quad(
    lambda s: np.sqrt(2 * tunnel_mass * const.m_e * gap * q * (1 - s))
    / const.hbar * tunnel_length, 0.0, 1.0)[0]

print(f"Electron density: {density:.1e} cm^-3")
print(f"Diffusivity: {diffusivity:.1f} cm2/s")
print(f"Grid spacing: {spacing * 1e7:.1f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal voltage: {vt * 1e3:.3f} mV")
print(f"Einstein mobility: {diffusivity / vt:.1f} cm2/Vs")
print(f"Machine epsilon: {eps:.4e} (no unit)")
print(f"One-way flux scale J0: {flux_scale:.4e} A/cm2")
print(f"Estimate eps*J0: {eps * flux_scale * 1e12:.3f} pA/cm2")
print(f"Stored density step: {density_step:.1f} cm^-3")
print(f"Flux step: {flux_step * 1e12:.3f} pA/cm2")
metre_step = float(np.spacing(density * 1e6)) / 1e6
print(f"Flux step, density in m^-3: {prefactor * metre_step * 1e12:.3f} pA/cm2")
print(f"Storage rms, measured: {storage_rms * 1e12:.3f} pA/cm2")
print(f"Storage rms, formula: {storage_rms_formula * 1e12:.3f} pA/cm2")
print(f"Density difference for 1 pA/cm2: {small_difference:.4f} cm^-3")
print(f"Fraction of 1 pA/cm2 cases returned nonzero: {fraction_nonzero:.4f}")
print(f"Mean returned for 1 pA/cm2: {mean_returned * 1e12:.3f} pA/cm2")
print(f"Full drift-diffusion rms: {full_rms * 1e12:.3f} pA/cm2")
print(f"Full drift-diffusion maximum: {full_max * 1e12:.2f} pA/cm2")
print(f"Full drift-diffusion bound: {full_bound * 1e12:.2f} pA/cm2")
print(f"exp(x)-1 coding, rms at x=1e-6: {careless_rms * 1e6:.3f} uA/cm2")
print(f"Blocking voltage: {bias:.0f} V")
print(f"Stored potential step: {potential_step:.4e} V")
print(f"Potential-rounding rms, measured: {potential_rms * 1e9:.2f} nA/cm2")
print(f"Potential-rounding rms, formula: {potential_formula * 1e9:.2f} nA/cm2")
print(f"Potential/storage rms ratio: {potential_rms / storage_rms:.3e}")
print(f"Quasi-Fermi test drop: {fermi_drop:.1e} kT/q")
print(f"Quasi-Fermi test Delta: {test_delta:.1f} (no unit)")
print(f"Quasi-Fermi form flux: {fermi_flux:.4e} A/cm2")
print(f"Rough SiC Nc, Nv: {nc:.1e}, {nv:.1e} cm^-3")
print(f"Rough SiC gap: {gap:.2f} eV; relative permittivity: {permittivity:.1f}")
print(f"Depletion width: {width * 1e4:.2f} um")
print(f"Peak field: {peak_field / 1e6:.3f} MV/cm")
print(f"Rough breakdown field: {breakdown_field / 1e6:.1f} MV/cm")
print(f"Degeneracy change of D/mobility: {degeneracy_change * 100:.4f} %")
print(f"Rough donor depth: {donor_depth * 1e3:.0f} meV")
print(f"Neutral donor fraction: {neutral_donors * 100:.2f} %")
print(f"Rough mobility anisotropy factor: {anisotropy:.1f}")
print(f"Rough mobility temperature exponent: {mobility_power:.1f}")
print(f"Floor factor at {hot_temperature:.0f} K: {hot_factor:.3f}")
print(f"Assumed lifetime: {lifetime * 1e6:.1f} us")
print(f"Intrinsic density: {n_intrinsic:.2e} cm^-3")
print(f"Ideal generation current: {generation_current:.2e} A/cm2")
print(f"Storage rms/generation current: {storage_rms / generation_current:.2e}")
print(f"Rough tunnelling mass: {tunnel_mass:.1f} electron masses")
print(f"Band-to-band tunnelling exponent: {tunnel_exponent:.1f} (no unit)")
print("PASS")
```

It prints:

```
Electron density: 1.0e+16 cm^-3
Diffusivity: 20.0 cm2/s
Grid spacing: 10.0 nm
Temperature: 300 K
Thermal voltage: 25.852 mV
Einstein mobility: 773.6 cm2/Vs
Machine epsilon: 2.2204e-16 (no unit)
One-way flux scale J0: 3.2044e+04 A/cm2
Estimate eps*J0: 7.115 pA/cm2
Stored density step: 2.0 cm^-3
Flux step: 6.409 pA/cm2
Flux step, density in m^-3: 6.720 pA/cm2
Storage rms, measured: 2.614 pA/cm2
Storage rms, formula: 2.616 pA/cm2
Density difference for 1 pA/cm2: 0.3121 cm^-3
Fraction of 1 pA/cm2 cases returned nonzero: 0.1550
Mean returned for 1 pA/cm2: 0.994 pA/cm2
Full drift-diffusion rms: 4.424 pA/cm2
Full drift-diffusion maximum: 12.82 pA/cm2
Full drift-diffusion bound: 35.27 pA/cm2
exp(x)-1 coding, rms at x=1e-6: 2.327 uA/cm2
Blocking voltage: 1000 V
Stored potential step: 1.1369e-13 V
Potential-rounding rms, measured: 57.53 nA/cm2
Potential-rounding rms, formula: 57.53 nA/cm2
Potential/storage rms ratio: 2.201e+04
Quasi-Fermi test drop: 1.0e-20 kT/q
Quasi-Fermi test Delta: 0.1 (no unit)
Quasi-Fermi form flux: -3.3672e-16 A/cm2
Rough SiC Nc, Nv: 1.7e+19, 2.5e+19 cm^-3
Rough SiC gap: 3.26 eV; relative permittivity: 9.7
Depletion width: 10.35 um
Peak field: 1.932 MV/cm
Rough breakdown field: 2.5 MV/cm
Degeneracy change of D/mobility: 0.0208 %
Rough donor depth: 80 meV
Neutral donor fraction: 2.53 %
Rough mobility anisotropy factor: 1.2
Rough mobility temperature exponent: -2.4
Floor factor at 450 K: 0.567
Assumed lifetime: 1.0 us
Intrinsic density: 8.54e-09 cm^-3
Ideal generation current: 7.08e-25 A/cm2
Storage rms/generation current: 3.69e+12
Rough tunnelling mass: 0.3 electron masses
Band-to-band tunnelling exponent: 114.0 (no unit)
PASS
```
